\section{Eck peak and flux-flow characteristic of a Bi$_2$Sr$_2$CaCu$_2$O$_8$ stack}

\subsection{Single-mode model}

A Bi$_2$Sr$_2$CaCu$_2$O$_8$ stack in a parallel field is modelled as identical Josephson junctions of period $s$ along $z$. In the single mode treated here all junctions carry the same gauge-invariant phase difference $\varphi(X,T)$, and the fields do not depend on $z$. The layers then carry no in-plane current, and the phase obeys
\begin{equation}
\frac{\partial\varphi}{\partial X}=\frac{2\pi s}{\Phi_0}B_y,\qquad
\frac{\partial\varphi}{\partial T}=\frac{2\pi s}{\Phi_0}E_z,\qquad \Phi_0=\frac{h}{2e}.
\label{eq:jos}
\end{equation}
Let $j$ be the bias current density, which enters through the self-field as $\mu_0 j=-\langle\partial_yB_x\rangle$, averaged over the stack width. With critical current density $J_c$, conductivity $\sigma$ and relative permittivity $\varepsilon$, all constant, Amp\`ere's law reads
\begin{equation}
\frac{\partial B_y}{\partial X}=\mu_0\left(J_c\sin\varphi+\sigma E_z+\varepsilon_0\varepsilon\frac{\partial E_z}{\partial T}-j\right).
\label{eq:amp}
\end{equation}
Define
\begin{equation}
\lambda_J^2=\frac{\Phi_0}{2\pi\mu_0 sJ_c},\quad
\omega_p^2=\frac{2\pi sJ_c}{\Phi_0\varepsilon_0\varepsilon},\quad
\alpha=\frac{\sigma}{\varepsilon_0\varepsilon\omega_p},\quad
\gamma=\frac{j}{J_c}.
\end{equation}
With $x=X/\lambda_J$ and $t=\omega_pT$, equations \eqref{eq:jos} and \eqref{eq:amp} give
\begin{equation}
\varphi_{tt}+\alpha\varphi_t-\varphi_{xx}+\sin\varphi=\gamma .
\label{eq:sg}
\end{equation}
The mode velocity is $c_0=\lambda_J\omega_p=c/\sqrt{\varepsilon}$, which is 1 in these units. A field of magnitude $B$ along $-y$ and a dc voltage $V$ per junction fix
\begin{equation}
k=\frac{2\pi sB\lambda_J}{\Phi_0},\qquad \omega=\frac{2\pi V}{\Phi_0\omega_p}.
\label{eq:kw}
\end{equation}
The result to be derived is
\begin{equation}
\gamma=\alpha\omega+\frac12\,\frac{\alpha\omega}{(\omega^2-k^2)^2+\alpha^2\omega^2}.
\label{eq:eck}
\end{equation}

\subsection{Route A: harmonic balance of a travelling wave}

Take an unbounded stack and write $\varphi=\theta+\varphi_1$, where $\theta=\omega t-kx$ and $\varphi_1$ is $2\pi$-periodic in $\theta$. Derivatives of $\varphi_1$ average to zero, so the mean of \eqref{eq:sg} is
\begin{equation}
\gamma=\alpha\omega+\langle\sin(\theta+\varphi_1)\rangle .
\label{eq:dc}
\end{equation}
Treat the Josephson current as a first-order source. The oscillating part of \eqref{eq:sg} is then
\begin{equation}
\varphi_{1,tt}+\alpha\varphi_{1,t}-\varphi_{1,xx}=-\sin\theta .
\label{eq:lin}
\end{equation}
Inserting $\varphi_1=\mathrm{Im}(Ae^{i\theta})$ gives $(-\omega^2+i\alpha\omega+k^2)A=-1$, hence
\begin{equation}
A=\frac{1}{\omega^2-k^2-i\alpha\omega},
\end{equation}
\begin{equation}
\varphi_1=\frac{(\omega^2-k^2)\sin\theta+\alpha\omega\cos\theta}{(\omega^2-k^2)^2+\alpha^2\omega^2}.
\end{equation}
To first order in $\varphi_1$, $\sin(\theta+\varphi_1)=\sin\theta+\varphi_1\cos\theta$. The first term averages to zero. In the second, $\langle\sin\theta\cos\theta\rangle=0$ and $\langle\cos^2\theta\rangle=1/2$, so
\begin{equation}
\langle\varphi_1\cos\theta\rangle=\frac12\,\mathrm{Im}A
=\frac12\,\frac{\alpha\omega}{(\omega^2-k^2)^2+\alpha^2\omega^2}.
\end{equation}
With \eqref{eq:dc} this is \eqref{eq:eck}.

The excess current $\gamma-\alpha\omega$ is stationary where
\begin{equation}
(\omega^2-k^2)(3\omega^2+k^2)+\alpha^2\omega^2=0 .
\end{equation}
This quadratic in $\omega^2$ has a negative product of roots and therefore one positive root,
\begin{equation}
\omega_*^2=\frac{2k^2-\alpha^2+\sqrt{(2k^2-\alpha^2)^2+12k^4}}{6}.
\label{eq:peak}
\end{equation}
The excess is positive and vanishes for $\omega\to0$ and $\omega\to\infty$, so the root is its maximum. Expansion in $\alpha$ gives $\omega_*=k-\alpha^2/(8k)+O(\alpha^4)$. To leading order the peak lies at velocity matching, $\omega=k$, where the excess equals $1/(2\alpha k)$. By \eqref{eq:kw} this means
\begin{equation}
V=c_0sB,\qquad f=\frac{V}{\Phi_0}=\frac{c_0s}{\Phi_0}\,B .
\label{eq:tune}
\end{equation}
The frequency $f$ of the Josephson oscillation, and of the radiation it drives, is thus tuned linearly by the field. Here $V$ is the voltage per junction; $N$ junctions in series carry $NV$.

\subsection{Route B: power balance in a finite stack}

Let the stack have length $L=\ell\lambda_J$, with the applied field at both ends: $\varphi_x=-k$ at $x=0$ and $x=\ell$. Let $\varphi-\omega t$ be periodic in time with period $2\pi/\omega$. Multiply \eqref{eq:sg} by $\varphi_t$ and average over $x$ and one period. The terms $\varphi_t\varphi_{tt}$ and $\varphi_t\sin\varphi$ are time derivatives of periodic functions and drop out. The term $-\varphi_t\varphi_{xx}$ leaves $(k/\ell)\langle\varphi_t(\ell)-\varphi_t(0)\rangle$, which vanishes because both means equal $\omega$. What remains equates supplied and dissipated power:
\begin{equation}
\gamma\,\omega=\alpha\,\langle\varphi_t^2\rangle .
\label{eq:power}
\end{equation}

Now put $\varphi=\omega t-kx+\varphi_1$, with $\varphi_1$ obeying \eqref{eq:lin} and $\varphi_{1,x}=0$ at both ends. Write $\varphi_1=\mathrm{Im}[e^{i\omega t}U(x)]$ and expand in cavity modes with $q_n=n\pi/\ell$:
\begin{equation}
e^{-ikx}=\sum_{n\ge0}s_n\cos q_nx,\qquad
U=\sum_{n\ge0}\frac{s_n\cos q_nx}{\omega^2-q_n^2-i\alpha\omega}.
\end{equation}
The cross term $2\omega\varphi_{1,t}$ in $\varphi_t^2$ averages to zero. Orthogonality of the modes turns \eqref{eq:power} into
\begin{equation}
\gamma=\alpha\omega+\frac{\alpha\omega}{2}\sum_{n\ge0}\frac{p_n}{(\omega^2-q_n^2)^2+\alpha^2\omega^2},
\label{eq:fiske}
\end{equation}
where $p_n$ is $|s_n|^2$ times the mean of $\cos^2q_nx$. Evaluating the overlap integral gives
\begin{equation}
p_n=(2-\delta_{n0})\,\frac{2k^2}{\ell^2}\,
\frac{1-(-1)^n\cos k\ell}{(q_n^2-k^2)^2},
\end{equation}
with the limiting value if $q_n=k$. Since $|e^{-ikx}|^2=1$, Parseval's theorem gives $\sum_np_n=1$.

For any $\delta>0$, the bound $p_n\le 8/[\ell^2(q_n-k)^2]$ and the mode spacing $\pi/\ell$ give
\begin{equation}
\sum_{|q_n-k|\ge\delta}p_n\le\frac{16}{\ell^2}\left(\frac1{\delta^2}+\frac{\ell}{\pi\delta}\right).
\end{equation}
This tends to zero for $\ell\to\infty$, so all the weight gathers at $q=k$. At fixed $\alpha>0$ the resonance factor in \eqref{eq:fiske} is a bounded, continuous function of $q_n$. The sum therefore tends to that factor at $q=k$, and \eqref{eq:fiske} becomes \eqref{eq:eck}. The mode that receives the weight resonates at $\omega=q=k$, which is again \eqref{eq:tune}.

\paragraph{Merging of the Fiske structure.}
At finite $\ell$ each nonzero term with $n\ge1$ in the sum in \eqref{eq:fiske} is a Fiske resonance. Detuning and damping are equal, $|\omega^2-q_n^2|=\alpha\omega$, at two frequencies exactly $\alpha$ apart, while neighbouring resonances are $\pi/\ell$ apart. Their ratio is $\alpha\ell/\pi$. To follow the merging, set $\kappa^2=\omega^2-i\alpha\omega$ with $\mathrm{Im}\,\kappa<0$, and solve $U''+\kappa^2U=e^{-ikx}$ with $U'=0$ at the ends:
\begin{equation}
U=A\left[e^{-ikx}+\frac{ik\,\{\cos\kappa(\ell-x)-e^{-ik\ell}\cos\kappa x\}}{\kappa\sin\kappa\ell}\right].
\end{equation}
The sum in \eqref{eq:fiske}, multiplied by $\alpha\omega$, is the imaginary part of
\begin{equation}
S=\frac1\ell\int_0^\ell e^{ikx}U\,dx
=A-\frac{2k^2A^2}{\kappa\ell}\,\frac{\cos k\ell-\cos\kappa\ell}{\sin\kappa\ell}.
\label{eq:closed}
\end{equation}
For $\alpha\ll\omega$, $\mathrm{Im}\,\kappa=-\alpha/2$ to leading order. Then $1/|\sin\kappa\ell|\le1/\sinh(\alpha\ell/2)$, and $\cot\kappa\ell$ differs from $i$ by terms of order $e^{-\alpha\ell}$. The oscillation with $\omega\ell$ that forms the Fiske steps is thus damped out once $\alpha\ell=\alpha L/\lambda_J$ exceeds order 1. What is left at $\omega=k$ is
\begin{equation}
\mathrm{Im}\,S=\frac{1}{\alpha k}\left(1-\frac{2}{\alpha\ell}\right),
\end{equation}
so the full Eck height requires $\alpha\ell\gg2$.

\subsection{Values for a model stack}

Take assumed parameters $s=$ 1.5~nm, $\varepsilon=$ 12, $\lambda_J=$ 200~$\mu$m and $\alpha=$ 0.15, and a field of 0.04~T. Then $k=$ 36.5, and the peak lies at $V=$ 5.19~mV per junction and $f=$ 2.51~THz, with a tuning rate of 62.8~THz/T. The ripple amplitude at the peak is $|A|=$ 0.183. Equation \eqref{eq:eck} gives $\gamma=$ 5.561 at $\omega=k$, against 5.465 at $k-\alpha$ and 5.510 at $k+\alpha$, so the total current also has a local maximum between these two frequencies. The condition $\alpha L/\lambda_J=1$ corresponds to $L=$ 1.33~mm. These values belong to the model.

\subsection{What each route assumes}

Both routes assume one phase common to all junctions, constant $J_c$, $\sigma$ and $\varepsilon$, uniform bias, and a small ripple, $|\varphi_1|\ll1$. Since $|A|\le1/(\alpha\omega)$, the ripple of the travelling wave is small throughout the peak if $\alpha k\gg1$.

Route A assumes in addition an unbounded stack and a steady wave that depends on $\omega t-kx$ alone. It obtains the dc current from the mean Josephson current and needs no boundary condition.

Route B assumes a time-periodic state and a field fixed at both ends, so that no net power leaves through them. It obtains the dc current from dissipation, and reaches \eqref{eq:eck} in the limit $\ell\to\infty$ at fixed $\alpha>0$. Before that limit it contains the Fiske resonances.